# Square-Lattice Landau Levels Through Second Order in the Flux per Cell

## Problem

A spinless electron moves on a square lattice of constant $a$. It hops between nearest neighbours with amplitude $-t$, where $t>0$, so its zero-field band is $-2t(\cos k_xa+\cos k_ya)$ with bottom at $-4t$. A uniform magnetic field $B$ perpendicular to the lattice enters through Peierls phases on the hops. The phase around one cell is $\phi=eBa^2/\hbar$, or $\phi=Ba^2$ in atomic units ($\hbar=e=m_e=1$), which are used in the algebra. Thus $\phi/2\pi$ is the flux per cell in units of $h/e$. The field is oriented so that $\phi>0$.

(a) Write the Hamiltonian in terms of two operators whose commutator is $i\phi$.

(b) Find the energy of level $n=0,1,2,\dots$ near the band bottom through order $\phi^2$.

(c) Show that the error is of order $\phi^3$, and find the $\phi^3$ term. What limits the sharpness of the levels on the infinite lattice?

(d) Compare the result of (b) with the semiclassical area rule.

(e) Add a hopping amplitude $-t_2$ over two cells along each axis. How do the first two field-dependent terms change?

(f) Evaluate the levels $n=0$ to $3$ for a superlattice in a GaAs electron layer with period 300 Å, potential $V_0[\sin^2(\pi x/a)+\sin^2(\pi y/a)]$, $V_0=0.060$ eV, band mass $0.067\,m_e$ and $B=0.22$ T. Decide whether the nonparabolic shift would be visible in a real device.

## Solution

### (a) From the lattice to one pair of operators

Label the sites by integers $(m,l)$. Let a hop to the right have amplitude $-t$, and let a hop upward in column $m$ have amplitude $-te^{i\phi m}$. Going right, up, left and down around a cell collects the phase $\phi(m+1)-\phi m=\phi$, as required.

Nothing depends on $l$, so take $\psi(m,l)=e^{i\nu l}g(m)$. The vertical hops into site $(m,l)$ contribute
$$-t\left[e^{i\phi m}e^{-i\nu}+e^{-i\phi m}e^{i\nu}\right]g(m)=-2t\cos(\phi m-\nu)\,g(m).$$
With $\kappa=-\nu$, $x=\phi m+\kappa$ and $g(m)=f(x)$, the eigenvalue equation becomes
$$-t\,[f(x+\phi)+f(x-\phi)]-2t\cos x\,f(x)=Ef(x).$$

Each $\kappa$ gives a chain of points with spacing $\phi$, and $\kappa$ and $\kappa+\phi$ give the same chain with its sites renumbered. All chains together fill the $x$ line, so their combined spectrum is that of one operator acting on functions of continuous $x$. Define
$$K_y=x,\qquad K_x=-i\phi\frac{d}{dx},\qquad [K_y,K_x]=i\phi .$$
Since $e^{\pm iK_x}=e^{\pm\phi\,d/dx}$ shifts the argument of $f$ by $\pm\phi$,
$$H=-2t(\cos K_x+\cos K_y).$$
This is the zero-field band with the wave vector components, in units of $1/a$, replaced by noncommuting operators.

### (b) The levels through order $\phi^2$

Near the bottom both operators are small. Set $K_y=\sqrt\phi\,X$ and $K_x=\sqrt\phi\,P$. Then $[X,P]=i$, as for an oscillator with unit frequency. The series
$$-2t\cos K=-2t+tK^2-\frac{t}{12}K^4+\frac{t}{360}K^6-\dots$$
contains no products of $K_x$ and $K_y$, so no ordering question arises. It gives
$$H=-4t+t\phi(X^2+P^2)-\frac{t\phi^2}{12}(X^4+P^4)+O(\phi^3).$$

The quadratic part has eigenvalues
$$E_n^{(0)}=-4t+t\phi(2n+1).$$
These are the levels of a free particle with mass $m^*=1/(2ta^2)$, because its cyclotron energy is $B/m^*=2ta^2B=2t\phi$.

For the quartic part, write $X=(a+a^\dagger)/\sqrt2$ and $P=(a-a^\dagger)/(i\sqrt2)$, where $a$ now denotes the lowering operator. Because $i^4=1$,
$$X^4+P^4=\tfrac14\left[(a+a^\dagger)^4+(a-a^\dagger)^4\right].$$
Products with an odd number of $a^\dagger$ cancel and those with an even number double:
$$X^4+P^4=\tfrac12\left[a^4+(a^\dagger)^4+Q\right].$$
Here $Q$ is the sum of the six orderings of two $a$ and two $a^\dagger$. Their expectation values in state $n$ are

- $aaa^\dagger a^\dagger$: $(n+1)(n+2)$
- $aa^\dagger aa^\dagger$: $(n+1)^2$
- $aa^\dagger a^\dagger a$ and $a^\dagger aaa^\dagger$: $n(n+1)$ each
- $a^\dagger aa^\dagger a$: $n^2$
- $a^\dagger a^\dagger aa$: $n(n-1)$

The sum is $6n^2+6n+3$, hence
$$\langle n|X^4+P^4|n\rangle=\tfrac32(2n^2+2n+1).$$
Multiplication by $-t\phi^2/12$ gives the first-order energy of the quartic term, and
$$\boxed{E_n=-4t+t\phi(2n+1)-\frac{t\phi^2}{8}(2n^2+2n+1)+O(\phi^3)}$$

"Second order" refers to powers of the flux: the $\phi^2$ term needs only first-order perturbation theory. The shift is negative because the cosine band rises less steeply than its parabola. The spacing therefore decreases with $n$:
$$E_{n+1}-E_n=2t\phi-\tfrac12t\phi^2(n+1)+O(\phi^3).$$

The ratio of the $\phi^2$ term to the linear term has size $\phi(2n^2+2n+1)/[8(2n+1)]$, and the expansion is useful when this is small, so that the orbit stays in the nearly parabolic part of the band. It is not meant for levels near the saddle energy $E=0$. At the band top, multiplying the wave function by $(-1)^{m+l}$ reverses the sign of every hop, so the levels there are the negatives of those at the bottom.

### (c) Size of the error, the next term and the level width

Let $H_0$ be the part of $H$ through the quadratic terms, $V=-(t\phi^2/12)(X^4+P^4)$, and $R$ the remainder. The off-diagonal elements of $V$ connect $n$ to $n\pm4$:
$$V_{n+4,n}=-\frac{t\phi^2}{24}\sqrt{(n+1)(n+2)(n+3)(n+4)},$$
$$V_{n-4,n}=-\frac{t\phi^2}{24}\sqrt{n(n-1)(n-2)(n-3)}.$$
Take the trial state $|\psi\rangle=|n\rangle+|\chi\rangle$ with $|\chi\rangle=c_+|n+4\rangle+c_-|n-4\rangle$. The unperturbed energies of the two admixed states differ from $E_n^{(0)}$ by $\pm8t\phi$. The choice
$$c_+=-\frac{V_{n+4,n}}{8t\phi}=\frac{\phi}{192}\sqrt{(n+1)(n+2)(n+3)(n+4)},$$
$$c_-=\frac{V_{n-4,n}}{8t\phi}=-\frac{\phi}{192}\sqrt{n(n-1)(n-2)(n-3)}$$
makes $(H_0-E_n^{(0)})|\chi\rangle$ cancel the off-diagonal part of $V|n\rangle$. With $E_n^{(2)}$ denoting the $\phi^2$ shift, what remains is
$$(H-E_n^{(0)}-E_n^{(2)})|\psi\rangle=(V-E_n^{(2)})|\chi\rangle+R|\psi\rangle .$$
The first term is of order $\phi^2\cdot\phi$. For the second, $|\cos u-1+u^2/2-u^4/24|\le u^6/720$ gives
$$\|R\psi\|\le\frac{t\phi^3}{360}\left(\|X^6\psi\|+\|P^6\psi\|\right).$$
For a self-adjoint $H$, the distance from a trial energy to the spectrum is at most the norm of this residual divided by the norm of $\psi$. There is therefore spectrum within a distance of order $t\phi^3$ of the boxed formula, at fixed $n$.

The $\phi^3$ term has two sources. The first is the sextic term of the cosine. Applying $(a+a^\dagger)^3$ to $|n\rangle$ gives amplitudes $\sqrt{(n+1)(n+2)(n+3)}$, $3(n+1)^{3/2}$, $3n^{3/2}$ and $\sqrt{n(n-1)(n-2)}$ on the states $n+3$, $n+1$, $n-1$ and $n-3$. Since $\langle X^6\rangle=\|X^3|n\rangle\|^2$,
$$\begin{aligned}\langle X^6\rangle&=\tfrac18\left[(n+1)(n+2)(n+3)+9(n+1)^3+9n^3+n(n-1)(n-2)\right]\\&=\tfrac58(4n^3+6n^2+8n+3).\end{aligned}$$
$\langle P^6\rangle$ is equal to it by the symmetry between $X$ and $P$ in oscillator states. The contribution is
$$\frac{t\phi^3}{360}\cdot2\cdot\frac58(4n^3+6n^2+8n+3)=\frac{t\phi^3}{288}(4n^3+6n^2+8n+3).$$

The second source is the quartic term in second-order perturbation theory. The upper state lowers the energy and the lower state raises it:
$$\frac{(t\phi^2/24)^2}{8t\phi}\left[n(n-1)(n-2)(n-3)-(n+1)(n+2)(n+3)(n+4)\right].$$
The bracket equals $-8(2n^3+3n^2+7n+3)$, so this contribution is $-t\phi^3(2n^3+3n^2+7n+3)/576$. The sum of the two is
$$E_n^{(3)}=\frac{t\phi^3}{576}(6n^3+9n^2+9n+3)=\frac{t\phi^3}{192}\left[n^3+(n+1)^3\right].$$
It is positive, so the second-order formula lies slightly too low when this term dominates the error.

The oscillator was placed at $x=0$, but $-2t\cos x$ has equal wells at $x=2\pi j$ for every integer $j$. Neighbouring wells are $2\pi/\phi$ chain sites apart. One state per well gives $\phi/2\pi$ states per lattice site, or $B/2\pi$ per unit area, which is the usual Landau degeneracy.

Tunnelling between wells broadens each level into a narrow cluster. At $E=-4t$ a decaying solution $e^{-px/\phi}$ obeys $\cosh p=2-\cos x$ locally. The tunnelling amplitude is therefore governed by
$$e^{-S/\phi},\qquad S=\int_0^{2\pi}\operatorname{arccosh}(2-\cos x)\,dx\approx7.33,$$
where the integral was evaluated numerically. In this semiclassical estimate the width vanishes faster than any power of $\phi$, so it does not appear in the series.

### (d) The semiclassical area rule

The area rule selects the contours of the zero-field band whose area in the plane of $(k_xa,k_ya)$ is $A=2\pi\phi(n+\tfrac12)$. Let $\varepsilon=(E+4t)/t$, and use polar coordinates with squared radius $\rho$ and angle $\theta$. Near the bottom
$$\varepsilon=\rho-\frac{\rho^2}{12}(\cos^4\theta+\sin^4\theta),$$
$$\rho=\varepsilon+\frac{\varepsilon^2}{12}(\cos^4\theta+\sin^4\theta)+O(\varepsilon^3).$$
The angular average of $\cos^4\theta+\sin^4\theta$ is $3/4$, so
$$A=\tfrac12\int_0^{2\pi}\rho\,d\theta=\pi\left(\varepsilon+\frac{\varepsilon^2}{16}\right)+O(\varepsilon^3).$$
Setting $A=\pi\phi N$ with $N=2n+1$ yields $\varepsilon=\phi N-\phi^2N^2/16+O(\phi^3)$.

Because $2n^2+2n+1=(N^2+1)/2$, the operator result is $\varepsilon=\phi N-\phi^2(N^2+1)/16$. The area rule thus gives the growth of the shift with $n$ but misses a constant $-t\phi^2/16$. For $n=0$ that is half of the shift; for $n=3$, where $N^2+1=50$, it is one fiftieth. The missing constant comes from the noncommutation of $X$ and $P$, which a contour area does not contain. It cancels from level spacings at this order.

### (e) Straight hopping over two cells

The added term is $-2t_2(\cos2K_x+\cos2K_y)$. For each component,
$$-2t_2\cos2K=-2t_2+4t_2K^2-\frac{16t_2}{12}K^4+\dots$$
Comparison with the series for $-2t\cos K$ shows that $t$ becomes $t+4t_2$ in the quadratic term and $t+16t_2$ in the quartic term. Hence
$$\begin{aligned}E_n={}&-4t-4t_2+(t+4t_2)\phi(2n+1)\\&-(t+16t_2)\frac{\phi^2}{8}(2n^2+2n+1)+O(\phi^3).\end{aligned}$$
The nonparabolic shift is four times as sensitive to $t_2/t$ as the cyclotron energy. A mass measured at low field therefore does not fix the shift unless the form of the band is known.

### (f) A GaAs superlattice

The potential is a sum of an $x$ part and a $y$ part, so the zero-field problem separates. The one-dimensional problem was diagonalized in 25 plane waves at 64 wave vectors. The Fourier components of its lowest band give $t=1.306\times10^{-4}$ eV and $t_2=-1.71\times10^{-6}$ eV. The phase is
$$\phi=\frac{eBa^2}{\hbar}=0.3008,$$
or 0.0479 flux quanta $h/e$ per cell. With $t_2$ set aside for the moment,
$$t\phi=3.928\times10^{-5}\ \text{eV},\qquad t\phi^2=1.182\times10^{-5}\ \text{eV}.$$
For $n=2$ the parabolic energy above the band bottom is $5t\phi=19.64\times10^{-5}$ eV, and the shift is $-\tfrac{13}{8}t\phi^2=-1.92\times10^{-5}$ eV.

The table compares the formulas with direct diagonalization of the chain of part (a), restricted to the well $|x|\le\pi$ with $\kappa=0$. Energies are measured from the band bottom in $10^{-5}$ eV.

| $n$ | parabolic | through $\phi^2$ | chain |
|---|---|---|---|
| 0 | 3.928 | 3.780 | 3.782 |
| 1 | 11.783 | 11.045 | 11.060 |
| 2 | 19.639 | 17.719 | 17.778 |
| 3 | 27.495 | 23.802 | 23.954 |

The shift is 3.8% of the parabolic energy for $n=0$ and 13% for $n=3$. For $n=3$ the second-order formula is low by $1.51\times10^{-6}$ eV, which is 4% of the shift. The $\phi^3$ term predicts $1.68\times10^{-6}$ eV, so it accounts for most of this error and slightly overshoots it.

Tunnelling is negligible here. Diagonalization of the periodic chain at the nearby phase $2\pi/21=0.299$ gives an $n=3$ cluster width of about $6\times10^{-10}$ eV.

The longer hopping matters more. Here $t_2/t=-0.0131$, so the linear term is multiplied by 0.948 and the $\phi^2$ shift by 0.790. For $n=2$ these changes are $-1.03\times10^{-5}$ and $+0.40\times10^{-5}$ eV, a net $-0.63\times10^{-5}$ eV. Diagonalization with $t_2$ included lowers the level, measured from its own band bottom, by $0.69\times10^{-5}$ eV. The difference is of order $\phi^3$. Hops over three and more cells are much smaller ($t_3=3.6\times10^{-8}$ eV), but a hop over $j$ cells enters the shift with weight $j^4$. Including them moves the two factors to 0.950 and 0.811.

A real device departs from this model much further. The inputs are rough, and $t$ is sensitive to them: a band mass of $0.069\,m_e$ instead of $0.067\,m_e$ lowers it by 9%, and the mass in GaAs does rise with energy. The digits above therefore belong to the model, not to a device. A modulation of 0.06 eV at a period of 300 Å is also strong for a lateral superlattice. The following estimates are to be set against the $n=2$ shift of $1.9\times10^{-5}$ eV:

- **Coulomb energy.** Two electrons on neighbouring sites, with relative permittivity 12.9 and no screening by gates, repel with $3.7\times10^{-3}$ eV. This is about 28 times $t$, so independent electrons are a poor description of a filled array.
- **Unequal sites.** Changing $V_0$ by 1% with the well bottoms held fixed moves the site energy by $2.0\times10^{-4}$ eV, ten times the shift. An orbit averages over several sites, so uncorrelated random site energies with a standard deviation of this size broaden a level less, to a root-mean-square width of about $4\times10^{-5}$ eV. That is still twice the shift and about half the level spacing, enough to obscure the level structure.
- **Spin.** With a $g$ factor of size 0.44 the Zeeman splitting is $5.6\times10^{-6}$ eV, about 30% of the shift.
- **Temperature and scattering.** At 0.02 K the thermal energy is $1.7\times10^{-6}$ eV. A mobility of $10^7$ cm²/Vs, appropriate to a very good unpatterned layer, gives $\hbar/\tau=1.7\times10^{-6}$ eV, where $\tau$ is the transport scattering time. The level width is set by the single-particle lifetime, which in such layers is often ten or more times shorter, so the broadening can be as large as the shift. Patterning would be expected to increase the scattering.

The gap to the next one-dimensional band is 0.028 eV, far above the cyclotron energy of $7.9\times10^{-5}$ eV, which supports the use of a single band. The Peierls substitution also omits the diamagnetic energy of the site orbital. A harmonic estimate of the orbital size gives $4.7\times10^{-7}$ eV, a third of the $n=0$ shift. This estimate is low. Solving the continuum problem in the field at the phase $2\pi/21$ puts the levels about $6.6\times10^{-7}$ eV above the Peierls result with all hoppings included, which is 45% of the $n=0$ shift. The offset varies by less than 1% from $n=0$ to $n=3$, so it almost drops out of the spacings.

The nonparabolic shift would therefore probably not be visible in a real device with these parameters. The main obstacles are interactions and site disorder, not temperature. A natural crystal avoids the patterning but has a small cell. With $a=4$ Å in the same field, $\phi$ falls by $(4/300)^2$ to $5\times10^{-5}$, and the relative shift of the lowest level, $\phi/8$, is below $10^{-5}$.

Numerical values quoted here were computed with a short program.
